# Interface Charge and the Memory Window of a Ferroelectric Transistor

A ferroelectric film 10 nm thick, with remanent polarization $P_r=20$ µC/cm² and relative permittivity 30, has an areal capacitance of 2.656 µF/cm². Reversing its polarization changes the bound charge at its surface by 40 µC/cm², and the quotient of the two numbers is 15.06 V. Yet in the transistor computed below, the two polarization states have thresholds that differ by 1.2 V. In that model the full polarization is held, and the reduction from 15.06 V to 1.2 V comes from electrons or holes trapped beside the ferroelectric, which are assumed to cancel 92 % of the bound charge. Without trapped charge the film could not hold its full polarization, and its coercive field alone would limit the difference to 2.4 V. If they cancelled all of it, the two thresholds would coincide, although the polarization would still be there.

**The stack and its conventions**

From gate to channel the layers are a metal, a ferroelectric of thickness $t_F$, an interlayer of thickness $t_I$ and permittivity $\epsilon_I$, and p-type silicon with acceptor density $N_A$. Fields, displacements and the polarization $P$ count as positive when they point from gate to channel. All quantities depend on depth alone. The displacement in the ferroelectric is

$$D_F=\epsilon_F E_F+P, \tag{1}$$

where $E_F$ is the field there, $P$ is the switchable polarization and $\epsilon_F$ is the permittivity of the remaining linear response. A sheet charge $\sigma$ per area lies at the ferroelectric-interlayer interface, negative for trapped electrons. There is no other charge in the insulators or at the silicon surface. The areal capacitances are $C_F=\epsilon_F/t_F$ and $C_I=\epsilon_I/t_I$.

Two assumptions carry the result: $P$ and $\sigma$ are set by the preceding write operation, and both keep their values while the threshold is read.

**Gate voltage**

Let $V_{FB}$ be the gate voltage that gives flat silicon bands when $P=\sigma=0$; it contains the work-function difference. The rest of the gate voltage is divided between the layers:

$$V_G-V_{FB}=\psi_s+E_I t_I+E_F t_F, \tag{2}$$

where $\psi_s$ is the band bending at the silicon surface and $E_I$ the interlayer field. Let the silicon hold the charge $-Q$ per area. The field vanishes deep in the silicon, so Gauss's law at its surface gives

$$\epsilon_I E_I=Q. \tag{3}$$

At the ferroelectric-interlayer interface the displacement rises by the free charge found there, $\epsilon_I E_I-D_F=\sigma$. With (1) and (3) this becomes $Q-\epsilon_F E_F-P=\sigma$, hence

$$E_F=\frac{Q-P-\sigma}{\epsilon_F}. \tag{4}$$

Inserting (3) and (4) in (2), with $t_I/\epsilon_I=1/C_I$ and $t_F/\epsilon_F=1/C_F$, gives

$$V_G=V_{FB}+\psi_s+Q\left(\frac1{C_F}+\frac1{C_I}\right)-\frac{P+\sigma}{C_F}. \tag{5}$$

The polarization and the trapped charge enter as a sum. The silicon cannot tell bound charge $P$ at the end of the ferroelectric from free charge $\sigma$ in the same plane.

**Threshold**

Threshold is a prescribed state of the silicon, here $\psi_s=2\phi_B$ with $\phi_B=v\ln(N_A/n_i)$, where $v=kT/q$ and $n_i$ is the intrinsic density. The charge $Q$ in that state follows from Poisson's equation. With Boltzmann statistics the hole density is $N_Ae^{-\psi/v}$ and the electron density $n_0e^{\psi/v}$, where $n_0=n_i^2/N_A$. Therefore

$$\epsilon_S\frac{d^2\psi}{dx^2}=q\left[N_A\left(1-e^{-\psi/v}\right)+n_0\left(e^{\psi/v}-1\right)\right].$$

Multiplication by $d\psi/dx$ makes the left side the derivative of $\tfrac12\epsilon_S(d\psi/dx)^2$. Integration from the neutral bulk to the surface, where $\epsilon_S|d\psi/dx|=Q$, gives

$$Q^2=2\epsilon_S q\left\{N_A\left[\psi_s+v\left(e^{-\psi_s/v}-1\right)\right]+n_0\left[v\left(e^{\psi_s/v}-1\right)-\psi_s\right]\right\}. \tag{6}$$

At $\psi_s=2\phi_B$ one has $e^{\psi_s/v}=N_A^2/n_i^2=N_A/n_0$. The electron term $n_0v\,(N_A/n_0)=N_Av$ cancels the term $-N_Av$ from the holes, and $N_Av\,(n_0/N_A)=n_0v$ cancels $-n_0v$. What remains is $2\phi_B(N_A-n_0)$. Since $n_0/N_A=(n_i/N_A)^2$ is about $4\times10^{-16}$ in the example, it is dropped:

$$Q_{th}=\sqrt{4\epsilon_S qN_A\phi_B}. \tag{7}$$

Equation (5) at threshold is then

$$V_T=V_{FB}+2\phi_B+Q_{th}\left(\frac1{C_F}+\frac1{C_I}\right)-\frac{P+\sigma}{C_F}. \tag{8}$$

Neither $\phi_B$ nor $Q_{th}$ depends on $\sigma$. Subtracting the threshold without trapped charge at the same $P$ leaves

$$\Delta V_T=-\frac{\sigma}{C_F}. \tag{9}$$

Trapped electrons, $\sigma<0$, raise the threshold: the gate must supply extra positive charge $|\sigma|$ to balance them, and the field between the two charges crosses the ferroelectric alone. This is why $C_I$ is absent from (9). Any other criterion that fixes the silicon state, such as a given electron density per area, also fixes $\psi_s$ and $Q$ in (5) and gives the same shift.

If the polarization changes by $\Delta P$ when charge is trapped, (8) gives $\Delta V_T=-(\sigma+\Delta P)/C_F$ instead. A simple case is a reversible response $P=P_0+\chi E_F$ with $\chi>0$. The interface condition then reads $(\epsilon_F+\chi)E_F=Q-P_0-\sigma$, so that $\epsilon_F$ is replaced by $\epsilon_F+\chi$ and the shift becomes smaller.

**The memory window**

Label the states by the sign of their polarization. The state with $P_+>0$ attracts electrons to the channel and has the lower threshold when compensation is incomplete. The terms common to both states cancel in the difference of (8):

$$MW=V_T^--V_T^+=\frac{(P_+-P_-)+(\sigma_+-\sigma_-)}{C_F}. \tag{10}$$

The window vanishes if and only if $\sigma_+-\sigma_-=-(P_+-P_-)$. Complete compensation in each state, $\sigma_\pm=-P_\pm$, satisfies this condition and puts both thresholds at the value they would have with neither polarization nor trapped charge. A charge that is the same in both states drops out of (10): it moves the two thresholds together and leaves the window as it was. Erasure thus requires trapped charge that follows the polarization when it is reversed.

For $P_\pm=\pm P_r$ and $\sigma_\pm=\mp cP_r$, where $c$ is the compensated fraction,

$$MW=\frac{2(1-c)P_r}{C_F}. \tag{11}$$

The window falls linearly to zero at $c=1$ and is reversed for $c>1$.

**How much compensation the polarization needs**

Equation (11) seems to favour $c=0$, but $P$ must survive the read. At threshold $\psi_s$ and $E_I$ are the same in both states, so (2) gives a second form of the window,

$$MW=t_F\left(E_F^--E_F^+\right). \tag{12}$$

By (4), the bound charge that is not compensated produces a field opposed to the polarization. Suppose that the ferroelectric has a single coercive field $E_c$ and holds its state while $|E_F|<E_c$. Then (12) requires

$$MW<2E_ct_F. \tag{13}$$

For symmetric compensation the state with $P<0$ is the more endangered, because $Q_{th}$ adds to its opposing field: $E_F^-=[Q_{th}+(1-c)P_r]/\epsilon_F$. It survives at threshold if

$$c>1-\frac{\epsilon_FE_c-Q_{th}}{P_r}. \tag{14}$$

Within this model, trapped charge therefore has two effects. Below the limit (14) there is too little of it to hold both polarizations at threshold; above the limit, each further amount up to complete compensation reduces the window.

**Worked example**

The parameters are rough typical values for a silicon transistor with hafnium-zirconium oxide on SiO₂: $t_F=10$ nm, $t_I=1$ nm, $P_r=20$ µC/cm², $E_c=1.2$ MV/cm and $N_A=5\times10^{17}$ cm⁻³. The capacitances are $C_F=2.656$ and $C_I=3.453$ µF/cm². At 300 K, $\phi_B=0.458$ V, $V_{FB}=-0.568$ V and $Q_{th}=0.390$ µC/cm². For $P=\sigma=0$, (8) gives

$$V_T=-0.568+0.916+0.390\left(\frac1{2.656}+\frac1{3.453}\right)=0.608\ \text{V}.$$

A numerical solution of the nonlinear Poisson equation for the whole stack, with mobile electrons and holes, also gives 0.608 V. The same method was used to test (9) with $\sigma=2$ and $-3$ µC/cm² in three settings: $P=0$; $P=5$ µC/cm² with a 2 nm interlayer; and $P=-8$ µC/cm² at 358 K. The largest deviation from $-\sigma/C_F$ was below $10^{-12}$ V. For scale, $10^{12}$ trapped electrons per cm² raise the threshold by 60 mV.

With $c=0.92$ the trapped charge is 18.4 µC/cm², or $1.15\times10^{14}$ elementary charges per cm². The uncompensated part is 1.6 µC/cm², and

$$V_T^\pm=0.608\mp\frac{1.6}{2.656}\ \text{V},$$

that is, 0.01 V and 1.21 V, with a window of 1.2 V. At $c=1$ the Poisson solution gives a window of zero to the printed microvolt; at $c=1.05$ it gives $-0.75$ V.

Without traps, the field at threshold for $P>0$ would be $(0.390-20)/2.656=-7.38$ V across 10 nm, or $-7.4$ MV/cm. This is six times $E_c$, so the 15 V window cannot be held: the film would lose polarization until its field fell to $E_c$, and by (13) the window would be at most 2.4 V even without traps. With $c=0.92$ the fields at threshold are $-0.46$ and $0.75$ MV/cm, and at $V_G=0$ they are $-0.46$ and $0.59$ MV/cm, all below $E_c$ in magnitude. Since $\epsilon_FE_c=C_Ft_FE_c=3.19$ µC/cm², condition (14) requires $c>1-(3.19-0.39)/20=0.86$. The window at that limit is 2.1 V, below the ceiling of 2.4 V from (13), because the state with $P>0$ has not yet reached its own limit.

**Charge away from the interface**

Let the sheet lie inside the ferroelectric, a distance $d$ from the interface. The displacement is $Q-\sigma$ on its gate side and $Q$ beyond it, so the ferroelectric voltage is

$$\frac{(Q-\sigma-P)(t_F-d)+(Q-P)d}{\epsilon_F}=\frac{Q-P}{C_F}-\frac{\sigma(t_F-d)}{\epsilon_F}. \tag{15}$$

The shift is reduced by the factor $1-d/t_F$, which is 0.95 for $d=0.5$ nm. If the sheet lies a distance $d$ inside the interlayer, the displacement $Q-\sigma$ also crosses that distance, and the shift is

$$\Delta V_T=-\sigma\left(\frac1{C_F}+\frac d{\epsilon_I}\right), \tag{16}$$

larger than (9) by a factor 1.385 for $d=0.5$ nm. This applies to small charges only. If all the trapped charge of the example lay there, the field between the interface and the sheet would exceed 50 MV/cm, far above breakdown.

A 5 % change of the shift matters because the window is a small difference of large terms. With $P$ held throughout the film and the charge 0.5 nm inside it, the window is $15.06\,(1-0.92\times0.95)=1.9$ V instead of 1.2 V, and complete compensation leaves 0.75 V. Complete compensation by a charge sheet thus erases the window only if the sheet lies in the plane where the polarization ends; in another plane, a different amount of charge is needed.

Holding $P$ in the last half nanometre is, however, doubtful. For $P>0$ the field there is $(Q_{th}-P_r)/\epsilon_F=-7.4$ MV/cm, as in the film without traps. If that slice loses its polarization and keeps its permittivity, the bound charge moves to the plane of the trapped charge. Both then act through the thickness $t_F-d$, the window is $0.95\times1.2\approx1.1$ V, and complete compensation again erases it.

**Comparison with real devices**

Films of this material about 10 nm thick give transistors with windows of roughly one to two volts, and the example lies in that range. This does not confirm the compensation of 92 %, which was chosen. In real stacks the trapped charge is neither confined to one plane nor constant, and of the effects estimated here this moves the window most. Moving the charge 0.5 nm into the ferroelectric gives 1.14 V if the last slice loses its polarization and at most $1.14+2E_cd=1.26$ V if it keeps as much as $E_c$ allows; the value 1.9 V would need a field of six times $E_c$ in the slice. If 1 % of the trapped charge leaves in both states, the window grows by 0.14 V, more than a tenth of its value. The coercive field also varies from one region to another. A normal distribution with a rough spread of 0.2 MV/cm switches back 0.46 % of the film in the state with $P<0$ and 0.01 % in the other, which lowers the window from 1.20 to 1.13 V. This assumes that every region feels the laterally averaged field and that the weakest regions switch first. If each region feels only the field of its own charges, 1.2 % of the film exceeds its coercive field in the state with $P<0$. These regions cannot reverse fully, since with their trapped charge unchanged the field in them would be $-14$ MV/cm. They lose polarization only until the field equals their own coercive field, and the average window falls by about 1 mV. Lateral differences of threshold between grains are not included.

The write pulse lies outside the assumption of constant $\sigma$. At $V_G=4$ V, with $P>0$ and the trapped charge held at its read value, the interlayer field would be 17.5 MV/cm, above a rough breakdown field of 10 MV/cm. Keeping it at 10 MV/cm requires $\sigma\approx-23$ µC/cm², which is more than complete compensation. By (8), the threshold just after the pulse would then be about 1.8 V, above the 1.21 V of the opposite state. In this estimate the two states are read in the wrong order until enough electrons have left. The estimate uses classical carriers, although the surface electron density in the pulse would be about 50 times the effective density of states, so that Boltzmann statistics fail there; an extra band bending of 0.3 V in the pulse would change the required $\sigma$ by 0.8 µC/cm² and the later threshold by 0.3 V, which does not restore the order at 10 MV/cm. A higher breakdown field would restore it: about 12.3 MV/cm is enough with classical carriers, and about 11 MV/cm with the extra band bending. The wrong order is therefore a possibility that depends on the oxide, not a firm prediction.

Whether charge stays during a read depends on tunnelling. For a flat barrier of 3.1 eV, a mass of half the electron mass and an attempt time of $10^{-13}$ s, the escape time is of order $10^{-8}$ s through 1 nm and $10^{-2}$ s through 2 nm. With these values and a 1 nm interlayer, electrons that can tunnel at constant energy into free silicon states would be lost before a read that takes microseconds. The escape time is proportional to the assumed attempt time, however, and an attempt time of $10^{-11}$ s would already bring it to microseconds. It also depends exponentially on the square root of the assumed mass: with 0.3 electron masses the two times become $2\times10^{-9}$ s and $4\times10^{-5}$ s. The $\sigma$ in (8) has to be understood as what remains. A plausible but untested candidate is charge in levels that face the silicon band gap, where no such final states exist.

The corrections on the silicon side considered here are common to both states. The lowest confined electron level at threshold, computed with the heavy mass normal to a (100) surface, lies 91 meV above the band edge at the surface, so both thresholds rise by an amount of that order. The surface electron density is 0.018 of the effective density of states, which justifies Boltzmann statistics at threshold. Heating from 300 to 358 K lowers both thresholds by 36 mV if $P$, $\sigma$, the permittivities, the silicon gap and electron affinity, and the gate work function are held fixed. None of these changes enters (10), since each alters the silicon state at threshold equally for both polarizations. The numerical output below lists the inputs and most of the values used here.

## Computed values

```
INPUTS (rough typical values)
thickness FE, interlayer: 10.0, 1.0 nm
relative permittivity FE, SiO2, Si: 30.0, 3.9, 11.7
P_r: 20.0 uC/cm2; E_c: 1.2 MV/cm
N_A: 5.0e+17 cm^-3; n_i(300 K): 1.0e+10 cm^-3
work function, affinity, gap: 4.5, 4.05, 1.12 eV
STACK AND THRESHOLD, 300 K
C_F, C_I: 2.656, 3.453 uF/cm2
phi_B, V_FB: 0.458, -0.568 V
Q_th: 0.390 uC/cm2
V_T with P = sigma = 0 (Poisson): 0.6081 V
same from formula: 0.6081 V
largest error of shift formula: 3.6e-13 V
shift by 1e12 electrons/cm2: 60.3 mV
WINDOW
compensation: 92 %
trapped charge: 18.40 uC/cm2 = 1.15e+14 e/cm2
V_T for P>0, P<0: 0.006, 1.210 V
window: 1.205 V
window without traps if P could be held: 15.06 V
window at complete compensation, magnitude: 0.000000 V
window at 105 % compensation: -0.753 V
FERROELECTRIC FIELD (P>0, P<0)
at threshold: -0.456, 0.749 MV/cm
at V_G = 0: -0.456, 0.591 MV/cm
at threshold, P>0, no traps: -7.38 MV/cm
least symmetric compensation: 86.0 %
window there: 2.106 V
ceiling 2 E_c t_F: 2.40 V
NEGLECTED EFFECTS
shift ratio, charge 0.5 nm into FE, SiO2: 0.950, 1.385
window, charge 0.5 nm into FE: 1.897 V
same, complete compensation: 0.753 V
window gain if 1 % of trapped charge leaves: 0.139 V
spread of E_c: 0.2 MV/cm
switched back, P>0, P<0: 0.010, 0.463 %
window with back-switching: 1.134 V
interlayer field at threshold: 1.13 MV/cm
interlayer field, 4 V pulse, charge as at read: 17.5 MV/cm
rough breakdown field: 10 MV/cm
sigma that holds the pulse there: -23.0 uC/cm2
V_T just after pulse with that sigma: 1.8 V
sigma uncertainty for 0.3 V extra band bending: 0.8 uC/cm2
tunnelling: mass 0.5 m_e, barrier 3.1 eV, attempt time 1e-13 s
tunnelling time, 1 and 2 nm: 3e-08, 1e-02 s
confinement level at threshold: 91 meV
surface electron density / N_c: 0.018 
change of both V_T, 300 to 358 K: -36 mV
```
